# Why a Thicker Drift Layer May Block No More Voltage

Two drift layers have the same doping, $10^{16}\ \mathrm{cm^{-3}}$, and the same critical field, 2.5 MV/cm. One is 20 µm thick, the other 30 µm. Both block 1727 V. In the on-state the first has a resistance of 1.39 mΩ cm² and the second 2.08 mΩ cm². Ten micrometres of good semiconductor have been added, the resistance has risen by half, and the blocking voltage has not moved. Where did the extra thickness go?

## The belief and its attraction

The belief is that a thicker drift layer blocks more voltage. It rests on a sound argument about insulators. A slab of thickness $L$ that survives a field $F_c$ holds off a voltage $F_cL$, so doubling the thickness doubles the voltage. A drift layer is the part of a power device that holds off the voltage, and high-voltage devices do need thick ones.

The weak point is the word "field" in the singular. The product $F_cL$ assumes the same field everywhere in the slab. A drift layer must conduct in the on-state, so it is doped, and the charge of its dopants makes the field vary from place to place. How far the field can reach is then decided by the doping.

## The model

Let a heavily doped p-type region end at $x=0$. An n-type drift layer with uniform donor density $N$ fills $0<x<L$, and a heavily doped n⁺ substrate follows. All quantities vary along $x$ alone. Under reverse bias the electrons are drawn towards the substrate, leaving positively charged donors behind. Breakdown is taken to occur when the largest field reaches a fixed value $F_c$, an assumption examined further on.

The algebra is in atomic units, where the elementary charge, the electron mass, $\hbar$ and $4\pi\varepsilon_0$ are all 1. The relative permittivity is $\kappa$ and the electron mobility is $\mu$. The voltage $V$ is the potential drop from $x=0$ to the substrate. The drop inside the heavily doped p-type region is neglected. With at least $5\times10^{18}$ acceptors per cm³ it is below 4 V in the example, and together with the built-in potential it makes the applied reverse voltage differ from $V$ by no more than a few volts. A more lightly doped p-type region would take a larger share.

The electric field points from the positive donors towards the p side, in the direction of $-x$. Write its component as $E_x=-F$, with $F\ge 0$. Where all electrons have left, the charge density is $+N$, and Poisson's equation reads

$$\frac{dE_x}{dx}=\frac{4\pi N}{\kappa}\quad\Rightarrow\quad \frac{dF}{dx}=-\frac{4\pi N}{\kappa}.$$

With the largest field $F_m$ at the junction, integration from $x=0$ gives

$$F(x)=F_m-\frac{4\pi N}{\kappa}x .$$

The thickness $L$ does not occur in the slope. The field falls at a rate set by the doping and the permittivity, and it reaches zero at

$$W=\frac{\kappa F_m}{4\pi N}.$$

If $L>W$, what lies between $W$ and $L$? The electrons there are mobile. A field would drive them until their charge cancelled it, so with negligible current the region is neutral and free of field. The depleted region grows with the applied voltage, but its growth must stop when $F_m$ reaches $F_c$. Its greatest width is therefore

$$W_c=\frac{\kappa F_c}{4\pi N}.$$

This is also a statement about charge. By Gauss's law, a field $F_c$ at the junction ends on a charge $\kappa F_c/4\pi$ per unit area, and $NW_c$ is that charge. Once this many donors per area have been exposed, the junction is at its limit. Donors farther away cannot be exposed without exceeding it.

For the example take $\kappa=10$. To use laboratory units, replace $4\pi/\kappa$ by $e/(\kappa\varepsilon_0)$, since $1/\varepsilon_0=4\pi$ in atomic units. With $\varepsilon_0/e=55.26\ \mathrm{V^{-1}\,µm^{-1}}$, $F_c=250$ V/µm and $N=10^4\ \mathrm{µm^{-3}}$,

$$W_c=\frac{10\times55.26\times250}{10^4}\ \mathrm{µm}=13.82\ \mathrm{µm},$$

or $2.611\times10^5$ bohr. The field falls by $250/13.82=18.09$ V/µm in each micrometre. At the critical field the 20 µm layer has 6.18 µm without field, and the 30 µm layer has 16.18 µm.

## The voltage is an area

The potential drop is the area under $F(x)$. For $L\ge W_c$ this is a triangle of height $F_c$ and base $W_c$:

$$V_{\max}=\tfrac12F_cW_c=\frac{\kappa F_c^2}{8\pi N}.$$

There is no $L$ in it. Numerically, $\tfrac12\times250\times13.82$ V gives 1727 V, or 63.47 hartree per elementary charge.

For $L<W_c$ the field is still positive when it reaches the substrate, where it ends within a short distance on the dense n⁺ donors. This is called punch-through. Neglecting the small voltage in the substrate, the area is a trapezoid:

$$V_B=\int_0^L\left(F_c-\frac{4\pi N}{\kappa}x\right)dx=F_cL-\frac{2\pi N}{\kappa}L^2 .$$

Set $t=L/W_c$. Since $4\pi N/\kappa=F_c/W_c$, the second term is $F_cL^2/(2W_c)$. Division by $V_{\max}=F_cW_c/2$ gives

$$\frac{V_B}{V_{\max}}=2t-t^2\qquad(t\le1).$$

The insulator's rule is the limit of small $t$: there $V_B=F_cL(1-t/2)$ approaches $F_cL$. At fixed $F_c$ the rule is thus accurate for a thin or weakly doped layer and becomes less so as $t$ grows. The belief that more thickness brings more voltage holds up to $t=1$ and fails beyond it.

The curve of voltage against thickness has no kink at $t=1$. Differentiating at fixed $N$ and $F_c$,

$$\frac{dV_B}{dL}=F_c-\frac{4\pi N}{\kappa}L=F(L).$$

An added slice contributes the field at the far end of the layer times its thickness. The first slices bring 250 V per micrometre. At 10 µm the return is $250-18.09\times10$, about 69 V per micrometre, and at 13.82 µm it is zero.

## What the thickness costs

In the on-state the layer is neutral and carries electrons of density $N$. A small field $F$ drives the current density $J=N\mu F$, and the voltage across the layer is $FL$. The resistance times area is therefore

$$R=\frac{FL}{J}=\frac{L}{N\mu}.$$

This assumes ohmic conduction by electrons alone, as in a field-effect transistor, whose channel leads the electrons past the p-type region, or in a Schottky diode, where a metal takes the place of that region. A p–n diode in forward bias also injects holes into the layer, and the formula does not describe it once their density is comparable with $N$. Every slice costs the same, whether or not it holds voltage when the device blocks. With $\mu=900$ cm²/Vs the conductivity is $eN\mu=1.602\times10^{-19}\times10^{16}\times900=1.442$ S/cm, and the layer of thickness $W_c$ has

$$R=\frac{1.382\times10^{-3}\ \mathrm{cm}}{1.442\ \mathrm{S/cm}}=0.958\ \mathrm{m\Omega\,cm^2}.$$

Doping, critical field and mobility are held fixed in this comparison:

| $L$ (µm) | $V_B$ (V) | $R$ (mΩ cm²) |
|---|---|---|
| 5 | 1024 | 0.347 |
| 10 | 1595 | 0.694 |
| 20 | 1727 | 1.387 |
| 30 | 1727 | 2.081 |

The 10 µm layer already reaches 92.4 % of the maximum voltage. Going from 10 µm to 13.82 µm gains the remaining 132 V and raises the resistance by 38 %. Going on to 20 µm gains nothing and adds another 0.429 mΩ cm², which is 44.8 % of the resistance at $W_c$.

Could the surplus layer hold some voltage as an ordinary resistor, through the leakage current? At 1 mA/cm² the drop across those 6.18 µm is $10^{-3}\times0.429\times10^{-3}$ V, or 0.43 µV.

## Letting the electrons decide

The sharp edge at $W$ was an idealization, and the claim that the surplus region is free of field deserves a test that does not assume it. Poisson's equation was therefore solved with mobile electrons at 300 K, in equilibrium with a fully ionized substrate of $5\times10^{18}\ \mathrm{cm^{-3}}$. The field at the junction was set to 2.5 MV/cm, and the electrons were left to find their own distribution. The voltage came out as 1727.2 V for both 20 µm and 30 µm.

In the 20 µm layer, the stretch from 16 µm to the substrate contact carries 0.161 V. This is no share of the reverse voltage. Electrons in equilibrium have a density proportional to $\exp(\phi/k_BT)$, where $\phi$ is the potential, so two neutral regions with densities $N_+$ and $N$ differ in potential by

$$\Delta\phi=k_BT\ln\frac{N_+}{N}.$$

For a density ratio of 500 at 300 K this is 0.161 V. The step is there without any bias, and it accounts for most of the 0.2 V by which the solution exceeds the triangular formula.

For the 5 µm layer the solution gives 1025.2 V against 1023.8 V from the trapezoid. Here the difference comes from the substrate. The field arriving there is $F_L=250-5\times18.09=159.5$ V/µm, and in the substrate it falls 500 times faster, at 9045 V/µm². The small triangle it forms has the area $F_L^2/(2\times9045)$ in these units, which is 1.4 V.

## What does buy voltage

Since $V_{\max}=\kappa F_c^2/(8\pi N)$, the maximum voltage at fixed $F_c$ rises when the doping falls. Halve the doping of the 20 µm layer. The slope of the field is halved to 9.05 V/µm², $W_c$ doubles to 27.6 µm, and the field now fills the whole layer. Then

$$V_B=250\times20-\tfrac12\times9.05\times20^2\approx3190\ \mathrm{V}.$$

The thickness that was idle now works. The price is a resistance of 2.77 mΩ cm², twice the former value, because half as many electrons carry the current. Beyond the triangular width, more thickness pays only if the doping is lowered too. High-voltage layers are thick because a field that may not exceed $F_c$ needs at least the thickness $V_B/F_c$ to hold off $V_B$, and they are lightly doped so that the field can extend that far.

How should the two be chosen for a required voltage? Hold $V_B$, $F_c$ and $\mu$ fixed. The triangular design has $L=W_c=2V_B/F_c$ and $N=\kappa F_c^2/(8\pi V_B)$, hence

$$R_{\triangle}=\frac{L}{N\mu}=\frac{2V_B}{F_c}\,\frac{8\pi V_B}{\mu\kappa F_c^2}=\frac{16\pi V_B^2}{\mu\kappa F_c^3}.$$

Within this family, twice the voltage costs four times the resistance: the layer is twice as thick and has half the electrons.

A slightly punched-through layer does better. Solve the trapezoid formula for the doping,

$$N=\frac{\kappa(F_cL-V_B)}{2\pi L^2},$$

which is positive for $L>V_B/F_c$. The formula holds for $L\le W_c$, that is, for $4\pi NL/\kappa\le F_c$. Inserting $N$ turns this into $2(F_cL-V_B)\le F_cL$, or $L\le2V_B/F_c$. In that range

$$R=\frac{L}{N\mu}=\frac{2\pi L^3}{\mu\kappa(F_cL-V_B)}.$$

The derivative of its logarithm is

$$\frac{d\ln R}{dL}=\frac3L-\frac{F_c}{F_cL-V_B}=\frac{2F_cL-3V_B}{L(F_cL-V_B)}.$$

The denominator is positive, so $R$ falls until $L=3V_B/(2F_c)$ and rises afterwards. At this minimum $F_cL-V_B=V_B/2$, and

$$N=\frac{\kappa}{2\pi}\,\frac{V_B}{2}\,\frac{4F_c^2}{9V_B^2}=\frac{\kappa F_c^2}{9\pi V_B},$$

$$R=\frac{3V_B}{2F_c}\,\frac{9\pi V_B}{\mu\kappa F_c^2}=\frac{27\pi V_B^2}{2\mu\kappa F_c^3}=\frac{27}{32}R_{\triangle}.$$

For 1727 V the best layer is $1.5\times1727/250=10.36$ µm thick, with a doping of $8.89\times10^{15}\ \mathrm{cm^{-3}}$ and a resistance of 0.808 mΩ cm² instead of 0.958. The layer of least resistance is thus thinner than the triangular one, and thinner than its own triangular width: with $N$ as above, $W_c=9V_B/(4F_c)$ and $t=2/3$. The last third of the triangle would hold little voltage and cost full resistance.

## Is a fixed critical field fair?

Breakdown is really a runaway multiplication of carriers. A fast electron creates $\alpha_n$ new pairs per unit length, and a hole creates $\alpha_p$; both rates rise steeply with the field. Perhaps a thicker layer changes the field at which the runaway begins.

Let $J_n$ and $J_p$ be the magnitudes of the electron and hole currents. Electrons move towards $+x$ and holes towards $-x$, and the total $J=J_n+J_p$ is the same everywhere. Each new pair adds to the electron current downstream:

$$\frac{dJ_n}{dx}=\alpha_nJ_n+\alpha_p(J-J_n).$$

Define $A(x)=\int_0^x(\alpha_p-\alpha_n)\,dx'$. Moving the terms in $J_n$ to the left and multiplying by $e^{A}$ gives

$$\frac{d}{dx}\left(J_ne^{A}\right)=\alpha_pJe^{A}.$$

A current that sustains itself needs no carriers from outside. No electrons enter at $x=0$, so $J_n(0)=0$. No holes enter at the far end $x_e$ of the region with field, so $J_n(x_e)=J$. Integrating from 0 to $x_e$ and dividing by $Je^{A(x_e)}$,

$$1=\int_0^{x_e}\alpha_p\exp\left[-\int_x^{x_e}(\alpha_p-\alpha_n)\,dx'\right]dx .$$

Only the field profile enters. In a layer with an undepleted remainder, that profile depends on $F_m$ and $N$ but not on $L$. The plateau therefore survives when the fixed critical field is replaced by this condition, even though the number attached to it changes.

To see the size of the change, take $\alpha=a\,e^{-b/F}$ with rough coefficients for 4H-SiC: $a=1.8\times10^8\ \mathrm{cm^{-1}}$ and $b=33$ MV/cm for electrons, $a=3.4\times10^8\ \mathrm{cm^{-1}}$ and $b=25$ MV/cm for holes. Applied to the computed fields at $10^{16}\ \mathrm{cm^{-3}}$, the condition puts the peak field at breakdown at 2.69 MV/cm for all four thicknesses. The voltages are about 1120 V at 5 µm, 1790 V at 10 µm, and 2000 V at both 20 µm and 30 µm. The plateau lies 16 % above the fixed-field value of 1727 V because the voltage of a triangle grows as the square of its peak field, and $(2.69/2.5)^2=1.16$. These numbers depend on the coefficients, which differ between published fits: another fit for 4H-SiC gives a peak field near 2.5 MV/cm and a plateau near 1760 V, only 2 % above 1727 V. The plateau itself appears with either fit.

Why does even the 5 µm layer break down at the same peak field? At 5 µm from the junction the field has fallen from 2.69 to 1.79 MV/cm. The hole coefficient there is smaller by the factor $\exp(25/2.69-25/1.79)$, about 1 %. Nearly all the multiplication takes place closer to the junction, in a part of the profile that all four layers share.

Doping is another matter. At half the doping the field falls half as fast, the strongly multiplying region is wider, and a lower peak suffices: 2.54 MV/cm for the 20 µm layer. Its voltage is then about 3270 V, still far above 2000 V. With the other fit the figures are about 2.3 MV/cm and 2900 V, against 1760 V. In this calculation a fixed critical field is a good approximation when thickness varies between 5 and 30 µm at one doping, and a rougher one when doping varies. Layers so thin that they cut into the strongly multiplying region need a higher peak field to break down. The least-resistance design above is also affected, since it lowers the doping at fixed $F_c$: the lower peak field makes its saving somewhat smaller than the factor 27/32 suggests. For the same reason, twice the voltage costs more than four times the resistance in the triangular design.

## Beside a real device

The parameters are rough typical values for 4H-SiC with the current along the crystal's c axis, and layers of about ten micrometres doped near $10^{16}\ \mathrm{cm^{-3}}$ belong to devices rated somewhat above 1 kV. For blocking, real devices depart from the one-dimensional geometry, because the field crowds at the edge of the chip. If the edge reaches 85 % of the ideal voltage, an illustrative figure, 1727 V becomes 1468 V. For conduction, temperature matters most among the effects estimated here: if the mobility falls as $T^{-2.4}$, the drift resistance at 450 K is 2.65 times that at 300 K for an unchanged electron density, and the surplus layer's contribution grows by the same factor. A mobility 20 % lower, as a rough allowance for another crystal direction, would raise the drift resistance by a factor of 1.25. With a single donor depth of 0.08 eV, about 97.5 % of the donors are ionized at 300 K. Nitrogen in 4H-SiC occupies two sites of different depth, and depending on the depths adopted the share lies between about 93 % and 98 %, a correction of several per cent. A substrate 100 µm thick with 0.02 Ω cm adds 0.20 mΩ cm², and the channel of a transistor adds more that is not counted here. Tunnelling across the gap of 3.26 eV is negligible at 2.5 MV/cm: for a triangular barrier and a rough tunnelling mass of 0.2 electron masses the probability carries a factor of about $e^{-72}$. This holds for a p–n junction. In a Schottky diode electrons tunnel through the metal barrier instead; for a barrier of 1.2 eV and the same mass the factor is only about $e^{-16}$, so leakage can far exceed 1 mA/cm² and can limit the usable field before avalanche does.

Does uncertainty in the doping justify thickness beyond the triangular width? Suppose the layer was designed with $L=W_c=13.82$ µm, but the doping comes out 10 % low. The triangular width is now $13.82/0.9=15.4$ µm, and the layer is punched through. At the same critical field it blocks about 1900 V, while a 20 µm layer of that doping blocks about 1919 V. The spare thickness does gain voltage, but only 1 %, and the part beyond 15.4 µm contributes none of it. Both layers exceed the intended 1727 V anyway. If the doping comes out too high instead, the triangular width shrinks and the spare thickness adds nothing.

The result has definite limits. It concerns a uniformly doped layer in one dimension. If the doping varies with depth, or if charge is compensated sideways by neighbouring p-type columns, the field is no longer this triangle. If both electrons and holes flood the layer in the on-state, $L/(N\mu)$ is not its resistance. If the undepleted part serves as the base of a transistor, carriers injected from its far side enter the breakdown condition, and the boundary condition used above no longer applies.

Within those limits, the question to ask of a proposed extra micrometre is what field it would contain at breakdown. As long as the peak field at breakdown does not change with thickness, that field is the voltage it will add per unit length. In a layer so thin that extra thickness lowers the peak field, the gain is smaller. The values used here are collected in the numerical output below.

## Calculated quantities

```
Doping: 1.00e+16 cm^-3; critical field: 2.50 MV/cm
Permittivity: 10.0; mobility: 900 cm2/Vs
Temperature: 300 K; n+ doping: 5.0e+18 cm^-3
Triangular width: 13.82 um = 2.611e+05 bohr
Maximum voltage: 1727.0 V = 63.47 hartree/e
Resistance at triangular width: 0.958 mOhm cm2
L=5 um: V formula 1023.8 V, solved 1025.2 V, R 0.347 mOhm cm2
L=10 um: V formula 1595.2 V, solved 1595.5 V, R 0.694 mOhm cm2
L=20 um: V formula 1727.0 V, solved 1727.2 V, R 1.387 mOhm cm2
L=30 um: V formula 1727.0 V, solved 1727.2 V, R 2.081 mOhm cm2
10 um layer, share of maximum voltage: 92.4 %
20 um layer, resistance beyond width: 0.429 mOhm cm2
20 um layer, resistance increase: 44.8 %
Voltage from 16 um to n+ contact: 0.161 V
High-low step expected: 0.161 V
Gain near 10 um: solved 68.86, end field 69.05 V/um
Added R, 20 to 30 um: solved 0.6935, formula 0.6935 mOhm cm2
Half doping, 20 um: V formula 3190.5 V, solved 3190.7 V, R 2.774 mOhm cm2
Best doping at maximum voltage above: 8.889e+15 cm^-3
Best thickness: 10.36 um
Best resistance: 0.808 mOhm cm2
Best/triangular resistance: 0.84375
Electron ionization: a=1.8e+08 cm^-1, b=33 MV/cm
Hole ionization: a=3.4e+08 cm^-1, b=25 MV/cm
Avalanche L=5 um: peak 2.6915 MV/cm, V 1121.4 V
Avalanche L=10 um: peak 2.6912 MV/cm, V 1786.9 V
Avalanche L=20 um: peak 2.6912 MV/cm, V 2001.5 V
Avalanche L=30 um: peak 2.6912 MV/cm, V 2001.5 V
Avalanche half doping, 20 um: peak 2.5418 MV/cm, V 3274.3 V
Gap: 3.26 eV; gap/e over maximum voltage: 0.19 %
Edge efficiency 0.85: V 1468 V
450 K, mobility as T^-2.4: resistance factor 2.65
Donor depth 0.08 eV: ionized share 97.5 %
Band density 1.7e+19 cm^-3: N/Nc 5.9e-04
Mobility 20 % lower: resistance factor 1.25
Tunnel mass 0.2 m_e: WKB exponent 71.9
Substrate 100 um, 0.02 Ohm cm: R 0.20 mOhm cm2
Leakage 1 mA/cm2: drop in surplus layer 0.43 uV
Doping 10 % low, L=13.82 um: V 1899.7 V
Doping 10 % low, L=20 um: V 1918.9 V
```
